**Scissor shift and effective mass: numerical test**

The program tests the statement that $H_s(k)=H(k)+\Delta P_c(k)$, with constant shift $\Delta$ and $P_c(k)$ the projector on the conduction eigenstates, has the same band curvatures as $H(k)$. For a one-dimensional plane-wave crystal it asserts that interband velocities grow by $(E_{cv}+\Delta)/E_{cv}$, where $E_{cv}$ is the original energy separation, and that the second-derivative term cancels the excess. The conduction curvature is 10.7245 before the shift and $-6.2311+16.9556=10.7245$ after it. A supercell calculation asserts that levels in a slowly varying well follow the old mass within 3 percent and differ from the heavier-mass prediction by more than 10 percent. In a Kane model with rough InP-like parameters, the mass stays at $0.0325\,m_0$ when the gap is scissored from 0.6 to 1.4 eV, with $m_0$ the free-electron mass. Shifting fixed zone-centre states instead gives $0.0771\,m_0$, and the program asserts the $k^2$ term of the correction that separates the two cases. The output also gives densities of states, Fermi levels and the sizes of several neglected effects, including a polaron mass increase of 2.0 percent.

## Check in Python

```python
# RESULT UNDER TEST: a constant scissor shift D on the conduction bands,
#   H_s(k) = H(k) + D P_c(k),   P_c(k) = projector on conduction eigenstates,
# leaves every band curvature unchanged. Interband velocities grow by
# (E_cv + D)/E_cv, and the second derivative of P_c cancels the excess.
# Shifting FIXED zone-centre states, H(k) + D P_c(0), does change the mass.
# Symbols: E_cv = E_c - E_v at k = 0; H', H'' = derivatives with respect to k;
# Ep = Kane momentum energy; F = remote-band term; m0 = free-electron mass.
# Test crystal: hbar = m0 = 1 and reciprocal lattice vector = 1.
# Kane example: energies in eV, lengths in nm, rough InP-like parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit


def first_derivative(f, h):
    return (8 * (f(h) - f(-h)) - (f(2 * h) - f(-2 * h))) / (12 * h)


def second_derivative(f, h):
    return (-f(2 * h) + 16 * f(h) - 30 * f(0.0)
            + 16 * f(-h) - f(-2 * h)) / (12 * h**2)


def conduction_projector(matrix, n_valence):
    vectors = np.linalg.eigh(matrix)[1][:, n_valence:]
    return vectors @ vectors.conj().T


def scissored(hamiltonian, n_valence, shift):
    def shifted(k):
        matrix = hamiltonian(k)
        return matrix + shift * conduction_projector(matrix, n_valence)
    return shifted


def curvature_parts(hamiltonian, band, h):
    """Second-derivative term and interband term of d2E/dk2 at k = 0."""
    energy, states = np.linalg.eigh(hamiltonian(0.0))
    slope = states.conj().T @ first_derivative(hamiltonian, h) @ states
    bend = states.conj().T @ second_derivative(hamiltonian, h) @ states
    others = np.arange(len(energy)) != band
    interband = 2 * np.sum(np.abs(slope[others, band])**2
                           / (energy[band] - energy[others]))
    return bend[band, band].real, interband


# ---------- one-dimensional crystal with a local potential ----------
g_vectors = np.arange(-4, 5)
n_g = len(g_vectors)
fourier_1 = 0.07 * np.exp(0.6j)
fourier_2 = 0.10
potential = (fourier_1 * np.eye(n_g, k=-1)
             + np.conj(fourier_1) * np.eye(n_g, k=1)
             + fourier_2 * (np.eye(n_g, k=2) + np.eye(n_g, k=-2)))


def crystal(k):
    return np.diag((k + g_vectors)**2 / 2) + potential


n_val, shift_1d, step = 2, 0.15, 5e-4
crystal_s = scissored(crystal, n_val, shift_1d)
e0, u0 = np.linalg.eigh(crystal(0.0))
momentum = u0.conj().T @ np.diag(g_vectors) @ u0
gap_1d = e0[n_val] - e0[n_val - 1]
assert gap_1d > 0.1

# velocity elements: numerical derivative of H_s against the rescaling law
velocity_s = u0.conj().T @ first_derivative(crystal_s, step) @ u0
transition = e0[None, n_val:] - e0[:n_val, None]
expected = momentum[:n_val, n_val:] * (transition + shift_1d) / transition
assert np.allclose(velocity_s[:n_val, n_val:], expected, atol=1e-5)
assert np.allclose(velocity_s[:n_val, :n_val],
                   momentum[:n_val, :n_val], atol=1e-5)
assert np.allclose(velocity_s[n_val:, n_val:],
                   momentum[n_val:, n_val:], atol=1e-5)

# curvature, for the lowest conduction band and the highest valence band
curvature_1d = {}
for band in (n_val, n_val - 1):
    direct = second_derivative(
        lambda k: np.linalg.eigvalsh(crystal(k))[band], step)
    others = np.arange(n_g) != band
    sum_rule = 1 + 2 * np.sum(np.abs(momentum[others, band])**2
                              / (e0[band] - e0[others]))
    assert np.isclose(direct, sum_rule, rtol=1e-5)
    bend_term, inter_term = curvature_parts(crystal_s, band, step)
    opposite = slice(0, n_val) if band >= n_val else slice(n_val, n_g)
    sign = -1 if band >= n_val else 1
    bend_formula = 1 + sign * 2 * shift_1d * np.sum(
        np.abs(momentum[opposite, band])**2
        / (e0[band] - e0[opposite])**2)
    assert np.isclose(bend_term, bend_formula, rtol=1e-5)
    assert np.isclose(bend_term + inter_term, direct, rtol=1e-5)
    curvature_1d[band] = (direct, bend_term, inter_term)

# fixed zone-centre projector: only the energy denominators change
fixed_projector = conduction_projector(crystal(0.0), n_val)
fixed_curvature = second_derivative(
    lambda k: np.linalg.eigvalsh(
        crystal(k) + shift_1d * fixed_projector)[n_val], step)
c = n_val
reduction = 2 * np.sum(np.abs(momentum[:c, c])**2 * shift_1d
                       / ((e0[c] - e0[:c]) * (e0[c] - e0[:c] + shift_1d)))
assert np.isclose(fixed_curvature, curvature_1d[c][0] - reduction, rtol=1e-5)

# slow well W(x) = w (1 - cos(x/N)) added to the scissored crystal
n_cells, well = 80, 0.01
size = n_cells * n_g
supercell = np.zeros((size, size), complex)
for j in range(n_cells):
    index = j + n_cells * np.arange(n_g)
    supercell[np.ix_(index, index)] = crystal_s(j / n_cells - 0.5)
supercell += well * (np.eye(size) - 0.5 * np.eye(size, k=1)
                     - 0.5 * np.eye(size, k=-1))
first_level = n_val * n_cells
levels = eigh(supercell, eigvals_only=True,
              subset_by_index=[first_level, first_level + 1])
spacing_full = levels[1] - levels[0]


def envelope_spacing(curvature):
    q = np.arange(-40, 41) / n_cells
    matrix = np.diag(curvature * q**2 / 2 + well)
    matrix -= 0.5 * well * (np.eye(len(q), k=1) + np.eye(len(q), k=-1))
    energy = np.linalg.eigvalsh(matrix)
    return energy[1] - energy[0]


spacing_old = envelope_spacing(curvature_1d[c][0])
spacing_heavy = envelope_spacing(fixed_curvature)
# 3 percent allows for nonparabolicity, of order level spacing / gap
assert abs(spacing_full / spacing_old - 1) < 0.03
assert abs(spacing_full / spacing_heavy - 1) > 0.10

# ---------- Kane model with rough InP-like parameters ----------
gap_lda, gap_target = 0.6, 1.4
spin_orbit, ep_energy, remote_f = 0.1, 20.0, -1.0
shift = gap_target - gap_lda
hb = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def kane(k, gap, ep=ep_energy):
    """Basis: light hole, split-off, conduction; k may be an array."""
    k = np.asarray(k, float)
    matrix = np.zeros(k.shape + (3, 3))
    coupling = np.sqrt(ep * hb) * k
    matrix[..., 1, 1] = -spin_orbit
    matrix[..., 2, 2] = gap + (1 + 2 * remote_f) * hb * k**2
    matrix[..., 0, 2] = matrix[..., 2, 0] = np.sqrt(2 / 3) * coupling
    matrix[..., 1, 2] = matrix[..., 2, 1] = -np.sqrt(1 / 3) * coupling
    return matrix


def band_energy(k, gap, ep=ep_energy):
    return np.linalg.eigvalsh(kane(k, gap, ep))[..., 2]


def inverse_mass(gap, ep=ep_energy):
    return 1 + 2 * remote_f + ep / 3 * (2 / gap + 1 / (gap + spin_orbit))


k_step = 0.003
for gap in (gap_lda, gap_target):
    numeric = second_derivative(lambda k: band_energy(k, gap), k_step)
    assert np.isclose(numeric / (2 * hb), inverse_mass(gap), rtol=1e-5)
mass_lda, mass_fixed = 1 / inverse_mass(gap_lda), 1 / inverse_mass(gap_target)
kane_s = scissored(lambda k: kane(k, gap_lda), 2, shift)
bend_s, inter_s = [x / (2 * hb) for x in curvature_parts(kane_s, 2, k_step)]
mass_scissor = 1 / (bend_s + inter_s)
assert np.isclose(mass_scissor, mass_lda, rtol=1e-5)
mass_velocity_only = 1 / (1 + 2 * remote_f + inter_s)
assert mass_velocity_only < mass_lda < mass_fixed


def correction(k):
    return band_energy(k, gap_target) - band_energy(k, gap_lda)


weights = ep_energy * np.array([2 / 3, 1 / 3])
edges = np.array([gap_lda, gap_lda + spin_orbit])
correction_k2 = -hb * np.sum(weights * shift / (edges * (edges + shift)))
assert np.isclose(second_derivative(correction, k_step) / 2,
                  correction_k2, rtol=1e-5)

# ---------- density of states and Fermi level ----------
temperature, density = 300.0, 1e17                       # K, cm^-3
kt = const.k * temperature / const.e


def parabolic_nc(mass, thermal):
    return 2 * (mass * thermal / (4 * np.pi * hb))**1.5 * 1e21


def band_grid(gap, mass, thermal):
    k = np.linspace(0, 8 * np.sqrt(thermal * mass / hb), 2000)
    return k, band_energy(k, gap) - gap


def k_integral(k, occupation):
    y = k**2 * occupation
    return np.sum((y[1:] + y[:-1]) * np.diff(k)) / 2 / np.pi**2 * 1e21


cold = const.k * 3.0 / const.e
device = {}
for name, gap, mass in (("scissored", gap_lda, mass_lda),
                        ("fixed-momentum", gap_target, mass_fixed)):
    k, energy = band_grid(gap, mass, cold)
    assert np.isclose(k_integral(k, np.exp(-energy / cold)),
                      parabolic_nc(mass, cold), rtol=5e-3)
    k, energy = band_grid(gap, mass, kt)
    nc_simple = parabolic_nc(mass, kt)
    nc_full = k_integral(k, np.exp(-energy / kt))
    mu_simple = kt * np.log(density / nc_simple)
    mu_full = brentq(lambda mu: k_integral(
        k, expit((mu - energy) / kt)) - density, -0.5, 0.3)
    device[name] = (nc_simple, nc_full, mu_simple, mu_full)

# ---------- sizes of neglected effects ----------
k_thermal = np.sqrt(1.5 * kt * mass_fixed / hb)
slope_thermal = first_derivative(
    lambda d: band_energy(k_thermal + d, gap_target), k_step)
mass_thermal = 2 * hb * k_thermal / slope_thermal
gap_narrowing = 0.07                                    # eV, rough
mass_warm = 1 / inverse_mass(gap_target - gap_narrowing)
mass_ep_low = 1 / inverse_mass(gap_target, 0.9 * ep_energy)
mass_ep_high = 1 / inverse_mass(gap_target, 1.1 * ep_energy)
eps_static, eps_high, phonon = 12.5, 9.6, 0.043         # rough, eV
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
alpha = (1 / eps_high - 1 / eps_static) * np.sqrt(
    rydberg * mass_fixed / phonon)


def polaron_shift(k):
    """Second-order energy / alpha; phonon energy = 1 and 2m = hbar = 1."""
    def integrand(q):
        x = 2 * k * q / (q**2 + 1)
        return 2 * np.arctanh(x) / (2 * k * q)
    value = quad(integrand, 0, 1, epsabs=1e-11, epsrel=1e-11)[0]
    value += quad(integrand, 1, np.inf, epsabs=1e-11, epsrel=1e-11)[0]
    return -value / np.pi


polaron_slope = (polaron_shift(0.10) - polaron_shift(0.05)) / (0.10**2 - 0.05**2)
# 1 percent allows for the k^4 term at these small wave vectors
assert np.isclose(polaron_slope, -1 / 6, rtol=1e-2)
polaron_percent = 100 * (1 / (1 - alpha / 6) - 1)
spin_gamma = 0.01                                       # eV nm^3, rough
kx, ky, kz = k_thermal * np.array([1, 1, 0]) / np.sqrt(2)
spin_field = np.array([kx * (ky**2 - kz**2), ky * (kz**2 - kx**2),
                       kz * (kx**2 - ky**2)])
spin_splitting = 2 * spin_gamma * np.linalg.norm(spin_field)

# ---------- printed results ----------
print("TEST CRYSTAL (hbar = m0 = reciprocal vector = 1)")
print(f"gap {gap_1d:.4f}, scissor shift {shift_1d:.4f}")
for label, band in (("conduction", c), ("valence", c - 1)):
    total, bend_term, inter_term = curvature_1d[band]
    print(f"{label} curvature before shift: {total:.4f}")
    print(f"  after: second-derivative term {bend_term:.4f}, "
          f"interband term {inter_term:.4f}, sum {bend_term+inter_term:.4f}")
print(f"conduction curvature, fixed states shifted: {fixed_curvature:.4f}")
print(f"well: {n_cells} cells, strength w = {well:.3f}")
print(f"well level spacing, scissored crystal: {spacing_full:.6f}")
print(f"well level spacing, old mass: {spacing_old:.6f}")
print(f"well level spacing, heavier mass: {spacing_heavy:.6f}")
print("KANE MODEL, ROUGH InP-LIKE PARAMETERS")
print(f"LDA-like gap {gap_lda:.2f} eV, target gap {gap_target:.2f} eV")
print(f"scissor shift {shift:.2f} eV, spin-orbit splitting {spin_orbit:.2f} eV")
print(f"Ep {ep_energy:.1f} eV, remote-band F {remote_f:.1f}")
print(f"hbar^2/(2 m0) = {hb:.6f} eV nm^2")
print(f"m0/m before shift: {inverse_mass(gap_lda):.3f}")
print(f"m0/m second-derivative term after scissor: {bend_s:.3f}")
print(f"m0/m interband term after scissor: {inter_s:.3f}")
print(f"m0/m sum after scissor: {bend_s + inter_s:.3f}")
print(f"m0/m fixed momentum, target gap: {inverse_mass(gap_target):.3f}")
print(f"mass before shift: {mass_lda:.4f} m0")
print(f"mass after scissor: {mass_scissor:.4f} m0")
print(f"faulty mass, velocities rescaled only: {mass_velocity_only:.4f} m0")
print(f"mass, fixed momentum and target gap: {mass_fixed:.4f} m0")
print(f"k^2 coefficient of correction: {correction_k2:.4f} eV nm^2")
for k in (0.0, 0.1, 0.2):
    print(f"k = {k:.1f} nm^-1: correction {1e3*correction(k):.2f} meV, "
          f"kinetic {1e3*(band_energy(k, gap_lda)-gap_lda):.2f} -> "
          f"{1e3*(band_energy(k, gap_target)-gap_target):.2f} meV")
print(f"T = {temperature:.0f} K, kT = {1e3*kt:.2f} meV, n = {density:.1e} cm^-3")
for name, (nc1, nc2, mu1, mu2) in device.items():
    print(f"{name} Nc: parabolic {nc1:.3e}, full band {nc2:.3e} cm^-3")
    print(f"  Fermi level from band edge: simple {1e3*mu1:.1f} meV, "
          f"full statistics and band {1e3*mu2:.1f} meV")
print("NEGLECTED EFFECTS, FIXED-MOMENTUM CASE")
print(f"k at parabolic energy 3kT/2: {k_thermal:.3f} nm^-1")
print(f"nonparabolic mass at this k: {mass_thermal:.4f} m0")
print(f"mass if gap narrows by {gap_narrowing:.2f} eV: {mass_warm:.4f} m0")
print(f"mass for Ep -10%, +10%: {mass_ep_low:.4f}, {mass_ep_high:.4f} m0")
print(f"rough dielectric constants: static {eps_static}, high {eps_high}")
print(f"rough phonon energy {1e3*phonon:.0f} meV, coupling alpha {alpha:.3f}")
print(f"polaron k^2 coefficient / alpha: {polaron_slope:.4f}")
print(f"polaron mass increase: {polaron_percent:.1f} percent")
print(f"rough cubic spin coefficient: {spin_gamma:.3f} eV nm^3")
print(f"spin splitting along [110] at this k: {1e3*spin_splitting:.3f} meV")
print("finished without a failed check")
```

Printed output:

```
TEST CRYSTAL (hbar = m0 = reciprocal vector = 1)
gap 0.2011, scissor shift 0.1500
conduction curvature before shift: 10.7245
  after: second-derivative term -6.2311, interband term 16.9556, sum 10.7245
valence curvature before shift: -8.6068
  after: second-derivative term 8.2174, interband term -16.8242, sum -8.6068
conduction curvature, fixed states shifted: 6.5794
well: 80 cells, strength w = 0.010
well level spacing, scissored crystal: 0.003827
well level spacing, old mass: 0.003872
well level spacing, heavier mass: 0.003072
KANE MODEL, ROUGH InP-LIKE PARAMETERS
LDA-like gap 0.60 eV, target gap 1.40 eV
scissor shift 0.80 eV, spin-orbit splitting 0.10 eV
Ep 20.0 eV, remote-band F -1.0
hbar^2/(2 m0) = 0.038100 eV nm^2
m0/m before shift: 30.746
m0/m second-derivative term after scissor: -41.514
m0/m interband term after scissor: 72.260
m0/m sum after scissor: 30.746
m0/m fixed momentum, target gap: 12.968
mass before shift: 0.0325 m0
mass after scissor: 0.0325 m0
faulty mass, velocities rescaled only: 0.0140 m0
mass, fixed momentum and target gap: 0.0771 m0
k^2 coefficient of correction: -0.6773 eV nm^2
k = 0.0 nm^-1: correction 800.00 meV, kinetic 0.00 -> 0.00 meV
k = 0.1 nm^-1: correction 793.43 meV, kinetic 11.50 -> 4.92 meV
k = 0.2 nm^-1: correction 775.77 meV, kinetic 43.70 -> 19.48 meV
T = 300 K, kT = 25.85 meV, n = 1.0e+17 cm^-3
scissored Nc: parabolic 1.472e+17, full band 1.717e+17 cm^-3
  Fermi level from band edge: simple -10.0 meV, full statistics and band -9.1 meV
fixed-momentum Nc: parabolic 5.373e+17, full band 5.774e+17 cm^-3
  Fermi level from band edge: simple -43.5 meV, full statistics and band -43.8 meV
NEGLECTED EFFECTS, FIXED-MOMENTUM CASE
k at parabolic energy 3kT/2: 0.280 nm^-1
nonparabolic mass at this k: 0.0815 m0
mass if gap narrows by 0.07 eV: 0.0731 m0
mass for Ep -10%, +10%: 0.0864, 0.0696 m0
rough dielectric constants: static 12.5, high 9.6
rough phonon energy 43 meV, coupling alpha 0.119
polaron k^2 coefficient / alpha: -0.1676
polaron mass increase: 2.0 percent
rough cubic spin coefficient: 0.010 eV nm^3
spin splitting along [110] at this k: 0.220 meV
finished without a failed check
```
